# The running electron mass in QED at leading-logarithmic order, part 2

The problem is which mass to use in the inverse electron propagator at Euclidean momentum $p$ far above the pole mass $M$ (pole at $p^2=-M^2$). Three courses treat the leading logarithms: keep the first-order term, exponentiate it at fixed $\alpha$, or sum the series with running $\alpha$. A program checks the results numerically.

The theory is one-flavour QED in $\overline{\rm MS}$, with scale $\mu$, renormalized mass $m$ and gauge parameter $\xi$ (Feynman $1$, Landau $0$). Units are $\hbar=c=1$, $\alpha=e^2/4\pi$, masses in MeV; dividing by the electron mass $M_e$ gives atomic units (a.u.). Also $d=4-2\varepsilon$, $\{\gamma_\mu,\gamma_\nu\}=2\delta_{\mu\nu}$, $\int_k=\int d^dk/(2\pi)^d$, $\psi_0=\sqrt{Z_2}\,\psi$, $S(p)=1/(i\gamma\cdot p+m)$, $D_{\mu\nu}(k)=\delta_{\mu\nu}/k^2-(1-\xi)k_\mu k_\nu/k^4$.

The self-energy, added to $S^{-1}$, and the vacuum polarization are

$$\Sigma(p)=e^2\int_k\gamma_\mu S(p+k)\gamma_\nu D_{\mu\nu}(k)\equiv a\,i\gamma\cdot p+b\,m,\tag{1}$$

$$\Pi_{\mu\nu}(q)=-e^2\int_k\operatorname{tr}\big[\gamma_\mu S(k+q)\gamma_\nu S(k)\big].\tag{3}$$

In the Feynman gauge, with $\Delta=xm^2+x(1-x)p^2$,

$$a=e^2(d-2)\int_0^1dx\,(1-x)\,J(\Delta),\qquad b=e^2d\int_0^1dx\,J(\Delta),\tag{6}$$

where, with the $\overline{\rm MS}$ scale factor included, $e^2J\to\frac{\alpha}{4\pi}[\frac1\varepsilon+\ln\frac{\mu^2}{\Delta}+O(\varepsilon)]$.

Lemma 1(d): a term $c/K^4$ in the angular average of an integrand at large $|k|=K$ gives $e^2\int_k$ the pole $c\,\alpha/(4\pi\varepsilon)$, or $c\,(\alpha/2\pi)\ln\Lambda$ with a cutoff $\Lambda$. Lemmas 2 and 3: in units of $\alpha/4\pi\varepsilon$, the poles of $a$, $b$ and the vertex correction $\Lambda_\mu$ are $\xi$, $3+\xi$ and $\xi\gamma_\mu$.

Remark 3: at one loop $\alpha(\mu=m)$ is the fine-structure constant, and with that $\mu$ the charge seen at momentum transfer $q$ is

$$\alpha_{\rm eff}(q^2)=\frac{\alpha}{1-(\alpha/3\pi)F(q^2)},\qquad F=6\int_0^1dx\,x(1-x)\ln\Big[1+x(1-x)\frac{q^2}{m^2}\Big].\tag{11}$$

**Theorem.** Let $L=\ln(\mu/\mu_0)$, $\alpha_0=\alpha(\mu_0)$, $\mu\,dm/d\mu=-\gamma_mm$, $\mu\,d\alpha/d\mu=\beta$. Assumption (A3) is $\alpha\ll1$ between $\mu_0$ and $\mu$.

(i) (proved) $\gamma_m=\frac{3\alpha}{2\pi}+O(\alpha^2)$, independently of $\xi$, and $\beta=\frac{2\alpha^2}{3\pi}+O(\alpha^3)$.

(ii) (to be proved) The lowest-order equations give

$$\frac{m(\mu)}{m(\mu_0)}=\left[\frac{\alpha(\mu)}{\alpha_0}\right]^{-9/4}=\left[1-\frac{2\alpha_0}{3\pi}L\right]^{9/4}.\tag{5}$$

(iii) (to be proved) In the exact ratio every term is $\alpha_0^jL^n$ with $j\ge n$; those with $j=n$ sum to (5), and the first omitted terms are of order $\alpha_0(\alpha_0L)^n$.

**Remark 4 (conventions).** With $\ln\mu^2$ as the variable the two functions are halved, to $3\alpha/4\pi$ and $\alpha^2/3\pi$. The sign of $\gamma_m$ is also a matter of definition; here a positive $\gamma_m$ means a mass that falls as $\mu$ rises. The ratio $d\ln m/d\ln\alpha$ is free of both choices. The function $\gamma_m$ is called the anomalous dimension of the mass. The name comes from the case of fixed $\alpha$: then $m(\mu)\mu^{\gamma_m}$ is the $\mu$-independent mass parameter, it has dimension $1+\gamma_m$, and the operator $\bar\psi\psi$ that it multiplies scales with dimension $3-\gamma_m$.

## Lemma 5: the pole mass

At one loop

$$M=m(\mu)\Big[1+\frac{\alpha}{4\pi}\Big(4+3\ln\frac{\mu^2}{m^2}\Big)\Big],\qquad\text{so that}\qquad m(M)=M\Big(1-\frac\alpha\pi\Big)+O(\alpha^2).\tag{12}$$

*Proof.* Let $\bar a,\bar b$ be $a,b$ without their poles. The inverse of $i\gamma\cdot p(1+\bar a)+m(1+\bar b)$ has the denominator $p^2(1+\bar a)^2+m^2(1+\bar b)^2$, which vanishes at $p^2=-M^2$ with $M=m(1+\bar b-\bar a)$, where the correction may be evaluated at $p^2=-m^2$. From (6), $b-a$ has the weight $d-(d-2)(1-x)=2+(d-2)x=2+2x-2\varepsilon x$. Multiplying by $1/\varepsilon+\ln(\mu^2/\Delta)$ and integrating, with $\int(2+2x)\,dx=3$ and $\int2x\,dx=1$,

$$\bar b-\bar a=\frac\alpha{4\pi}\Big[-1+\int_0^1dx\,(2+2x)\ln\frac{\mu^2}{\Delta}\Big].\tag{13}$$

At $p^2=-m^2$, $\Delta=xm^2-x(1-x)m^2=x^2m^2$. Then $\int(2+2x)\ln x\,dx=-2-\tfrac12=-\tfrac52$, the integral in (13) is $3\ln(\mu^2/m^2)+5$, and the bracket is $4+3\ln(\mu^2/m^2)$.

The gauge term does not move the pole. The identity $i\gamma\cdot k=S^{-1}(p+k)-S^{-1}(p)$ gives $\gamma\cdot k\,S(p+k)\,\gamma\cdot k=-i\gamma\cdot k+iS^{-1}(p)\,S(p+k)\,\gamma\cdot k$. The first term is odd in $k$. The second carries the factor $S^{-1}(p)$, which vanishes on the mass shell, times an integral whose small-$k$ region behaves as $\int d^4k\,|k|/[k^4(\delta+2p\cdot k)]$ with $\delta=p^2+m^2$, and so grows only as $\ln\delta$. The product vanishes as $\delta\ln\delta$. $\square$

**Remark 5.** Equation (12) gives $\gamma_m$ a second time, from a finite part. The pole mass is physical, so $dM/d\ln\mu=0$. At first order in $\alpha$ this reads $0=d\ln m/d\ln\mu+(\alpha/4\pi)\cdot6$, which is $\gamma_m=3\alpha/2\pi$. The program asserts the bracket in (12) at $\mu/m=1$ and $7$, where it is $4.00000$ and $15.67546$. The sign has a direct reading: $M$ exceeds $m(\mu)$ for $\mu>m$, and the logarithmic part of the relative excess, $(3\alpha/2\pi)\ln(\mu/m)$, is what Lemma 1(d) with $c=3$ assigns to loop momenta between $m$ and $\mu$, a positive contribution that $m(\mu)$ does not yet include. The constant $\alpha/\pi$, present already at $\mu=m$, depends on the subtraction scheme and has no such reading.

## Proof of parts (ii) and (iii)

Write $\beta=\beta_0\alpha^2+\beta_1\alpha^3+\dots$ and $\gamma_m=\gamma_0\alpha+\gamma_1\alpha^2+\dots$, with $\beta_0=2/3\pi$ and $\gamma_0=3/2\pi$.

*Part (ii).* The equation $d\alpha/dL=\beta_0\alpha^2$ is $d(1/\alpha)/dL=-\beta_0$, so $1/\alpha(\mu)=1/\alpha_0-\beta_0L$ and $\alpha(\mu)/\alpha_0=1/(1-\beta_0\alpha_0L)$. Since $\beta>0$, $\alpha$ is monotonic in $L$ and may serve as the variable:

$$\frac{d\ln m}{d\ln\alpha}=\frac{-\gamma_0\alpha}{\beta_0\alpha}=-\frac{3}{2\pi}\cdot\frac{3\pi}{2}=-\frac94.$$

Integration from $\mu_0$ to $\mu$ gives (5). Equivalently, $m\,\alpha^{9/4}$ is independent of $\mu$ at this order.

*Part (iii).* For any function $f(\alpha)$, the exact equations give $d(fm)/dL=(\beta f'-\gamma_mf)\,m\equiv(\mathcal Df)\,m$. Starting from $f=1$ and repeating, the Taylor series in $L$ is

$$\frac{m(\mu)}{m(\mu_0)}=\sum_{n=0}^\infty\frac{L^n}{n!}\,(\mathcal D^n1)(\alpha_0).$$

On a power, $\mathcal D\alpha^k=(k\beta_0-\gamma_0)\alpha^{k+1}+(k\beta_1-\gamma_1)\alpha^{k+2}+\dots$ Each application raises the power of $\alpha$ by at least one, so $\mathcal D^n1$ starts at $\alpha^n$, which proves $j\ge n$. The power $\alpha^n$ is reached only if every one of the $n$ steps uses the one-loop term. Its coefficient is

$$\prod_{k=0}^{n-1}(k\beta_0-\gamma_0)=(-\beta_0)^n\prod_{k=0}^{n-1}\Big(\frac94-k\Big)=(-\beta_0)^n\,n!\binom{9/4}{n},$$

and the sum of $\binom{9/4}{n}(-\beta_0\alpha_0L)^n$ is the binomial series of (5), convergent for $|\beta_0\alpha_0L|<1$. One use of a two-loop term costs one more power of $\alpha_0$ at the same $L^n$, which is the stated order of the omitted terms. $\square$

With $x=\alpha_0L/\pi$, the factors are $k\cdot\tfrac23-\tfrac32$, and

$$\frac{m(\mu)}{m(\mu_0)}=1-\frac32x+\frac58x^2-\frac5{144}x^3-\frac5{1152}x^4-\dots\tag{14}$$

The second coefficient is $\tfrac12(-\tfrac32)(\tfrac23-\tfrac32)=\tfrac98-\tfrac12$. The part $\tfrac98$ is half the square of the first-order term and is present at fixed coupling; the part $-\tfrac12$ is proportional to $\beta_0$ and comes from the growth of $\alpha$. The program repeats this expansion symbolically with arbitrary $\beta_1,\gamma_1$ and asserts the binomial coefficients for $n\le5$.

**Remark 6 (next-to-leading logarithms).** Dividing the series, $\gamma_m/\beta=\gamma_0/(\beta_0\alpha)+c_1+O(\alpha)$ with $c_1=\gamma_1/\beta_0-\gamma_0\beta_1/\beta_0^2$, so

$$\ln\frac{m(\mu)}{m(\mu_0)}=-\frac94\ln\frac{\alpha(\mu)}{\alpha_0}-c_1\,[\alpha(\mu)-\alpha_0]+\dots$$

Likewise $dL=d\alpha\,(1-\beta_1\alpha/\beta_0)/(\beta_0\alpha^2)$ gives $1/\alpha=1/\alpha_0-\beta_0L-(\beta_1/\beta_0)\ln(\alpha/\alpha_0)$, a relative change in $\alpha(\mu)$ of the same order. The two-loop coefficients are not computed here. If each loop brings a factor $\alpha/\pi$ with a coefficient of order one, the relative error of (5) has the scale $[\alpha(\mu)-\alpha_0]/\pi$; this is an estimate of size and not a value.

**Remark 7 (scheme).** A change of scheme $\alpha'=\alpha(1+c\alpha)$, $m'=m(1+c'\alpha)$ gives $d\alpha'/dL=(1+2c\alpha)\beta=\beta_0\alpha'^2+O(\alpha'^3)$ and $d\ln m'/dL=-\gamma_m+c'\beta+\dots=-\gamma_0\alpha'+O(\alpha'^2)$. The exponent $-9/4$ is the same in all schemes related in this way.

**Remark 8 (several flavours, limits, failure).** Each flavour of charge $Q_i$ adds a loop (3) with $e^2\to Q_i^2e^2$, while (1) for flavour $f$ carries $Q_f^2$. The exponent becomes $-9Q_f^2/(4\sum_iQ_i^2)$, which is $-9/(4N_f)$ for $N_f$ unit charges. As $N_f\to0$, $[1-N_f\beta_0\alpha_0L]^{9/(4N_f)}\to e^{-\gamma_0\alpha_0L}$, the pure power $(\mu/\mu_0)^{-3\alpha_0/2\pi}$ of a frozen coupling. At $L=1/(\beta_0\alpha_0)=3\pi/2\alpha_0$, the Landau pole, (5) has $\alpha\to\infty$ and $m\to0$; assumption (A3) fails before that point and the formula says nothing about it. The $\overline{\rm MS}$ equations hold formally for any $\mu$, since the poles do not depend on $m$, but $\alpha(\mu)$ changes with scale as the physical charge does only for $\mu\gg m$: by (11), $F$ approaches $\ln(q^2/m^2)-\tfrac53$ for $q\gg m$, while $\alpha_{\rm eff}$ stops changing for $q\ll m$. As a description of nature the one-flavour exponent applies only at momenta well above $M_e$ and well below the muon mass, which is roughly $1.1\times10^2$ MeV. Near $M_e$ the physical charge does not yet run logarithmically, and on approaching the muon mass the muon loop begins to contribute; above it further charged particles enter the sum over $Q_i^2$.

## What the running mass measures

Write the full inverse propagator as $\mathcal A(p^2)\,i\gamma\cdot p+\mathcal B(p^2)$ and call $\mathcal M=\mathcal B/\mathcal A$ the mass function. The renormalized inverse propagator is $Z_2$ times the bare one, which does not depend on $\mu$, and $Z_2$ cancels in the ratio. So $\mathcal M(p^2)$ is independent of $\mu$, and $\mu$ may be chosen for convenience. At one loop $\mathcal M=m(\mu)(1+\bar b-\bar a)$. For $p\gg m$ in the Feynman gauge, $\Delta\to x(1-x)p^2$ in (13). With $\int(2+2x)\ln x\,dx=-\tfrac52$ and, by $y=1-x$, $\int(4-2y)\ln y\,dy=-4+\tfrac12=-\tfrac72$, the constant is $-1+\tfrac52+\tfrac72=5$:

$$\mathcal M(p^2)=m(\mu)\Big[1+\frac{\alpha}{4\pi}\Big(3\ln\frac{\mu^2}{p^2}+5\Big)\Big].$$

The program asserts this constant at $p/m=10^3$ and $10^5$, where it finds $4.9999$ and $5.0000$. The choice $\mu=p$ removes the logarithm, and $\mathcal M(p^2)=m(p)[1+O(\alpha)]$ with no dependence on $p/m$ left in the one-loop coefficient. That the higher coefficients also have a finite limit $m/p\to0$ is assumed. The coefficient 3 is gauge independent; the constant 5 was obtained for $\xi=1$ and, off the mass shell, the argument of Lemma 5 does not protect it. The ratio of the mass term to the kinetic term in the inverse propagator at Euclidean momentum $p\gg M$ is thus governed by $m(p)$, up to a relative $O(\alpha)$ with no large logarithm. The scalar part of the propagator itself, $\mathcal M/[\mathcal A\,(p^2+\mathcal M^2)]$, also contains the field normalization $1/\mathcal A$. Its one-loop logarithm is absent in the Landau gauge, but for $\xi\ne0$ it remains when the field is normalized at a fixed scale. Amplitudes with electrons on the mass shell involve the scale $M$ as well as $p$, may keep logarithms of $p/M$, and are not covered by this argument.

## A check that does not use the renormalization group

The exponent can be measured on an integral equation that sums diagrams directly. In the Landau gauge the one-loop ultraviolet logarithms of $a$ and $\Lambda_\mu$ vanish (Lemmas 2 and 3 with $\xi=0$), which suggests a model with $\mathcal A=1$, bare vertices, the propagator $1/(i\gamma\cdot l+\mathcal M)$ inside the loop, and the photon line dressed by (11) with $N_f$ equal flavours, $F\to N_fF$. This ladder model is not derived from QED to all orders, so its agreement with the theorem is a check and not a second proof.

The scalar part of the propagator is $\mathcal M/(l^2+\mathcal M^2)$, and $\mathcal M^2$ in the denominator is replaced by the constant $m^2$, which matters only for $l\lesssim m$ and makes the equation linear. The matrix factor is $\gamma_\mu\gamma_\nu(\delta_{\mu\nu}-q_\mu q_\nu/q^2)=4-1=3$. With $X=p^2$, $Y=l^2$, $q=p-l$, the measure $d^4l/(2\pi)^4=Y^2\,d\ln Y/16\pi^2$ times an angular average, and $e^2=4\pi\alpha$,

$$\mathcal M(X)=m_\Lambda+\frac3{4\pi}\int^{\Lambda^2}d\ln Y\,\frac{Y^2}{Y+m^2}\,\mathcal M(Y)\Big\langle\frac{\alpha_{\rm eff}(q^2)}{q^2}\Big\rangle,\tag{15}$$

where $m_\Lambda$ is the bare mass at the cutoff and only sets the normalization.

The average $\langle1/q^2\rangle$ equals $1/\max(X,Y)$. In four dimensions a radial function $h(r)$ is harmonic if $(r^3h')'=0$, with solutions $1$ and $r^{-2}$. So $1/(p-l)^2$ is harmonic in $p$ for $p\ne l$, and its average over the directions of $l$ is a radial harmonic function of $p$ for $|p|<|l|$. Regularity at the origin makes it constant, equal to its value $1/Y$ at $p=0$, and the symmetry between $p$ and $l$ gives $1/X$ for $|p|>|l|$.

At fixed coupling and $X\gg m^2$, with $\kappa=3\alpha/4\pi$, (15) becomes $\mathcal M=m_\Lambda+\kappa\big[X^{-1}\int_0^X\mathcal M\,dY+\int_X^{\Lambda^2}\mathcal M\,dY/Y\big]$. In the derivative the two boundary terms cancel, leaving $d\mathcal M/dX=-\kappa X^{-2}\int_0^X\mathcal M\,dY$. The power $X^{-s}$ solves this if $s=\kappa/(1-s)$, so $s=\tfrac12[1-\sqrt{1-3\alpha/\pi}\,]$ for the slowly falling solution; the other root, near 1, dies out at large $X$. For small $\alpha$, $s\to3\alpha/4\pi$ and $\mathcal M\propto p^{-3\alpha/2\pi}$, which is part (i). For $\alpha>\pi/3$ the roots are complex and the model leaves the weak-coupling regime altogether. The program solves (15) on a grid for $\alpha=0.3$ and asserts agreement: $s=0.07768$ against $0.07765$.

With the dressed photon and the full angular integral, the program measures $\Delta\ln\mathcal M/\Delta\ln\alpha_{\rm eff}$ between the points where $\alpha_{\rm eff}$ is $1.2$ and $1.8$ times its low-momentum value $\alpha$. For $N_f=1$ it finds $-2.2681$ at $\alpha=0.04$ and $-2.2590$ at $\alpha=0.02$; the linear extrapolation to $\alpha=0$ is $-2.2499$. For $N_f=2$ the values are $-1.1268$, $-1.1259$ and $-1.1250$. It asserts that the extrapolations equal $-9/(4N_f)$ within $0.003$ and that the deviation for $N_f=1$ about halves with $\alpha$.

The deviation can be estimated. Replace $\alpha_{\rm eff}(q^2)$ by $\alpha_{\rm eff}(\max(X,Y))$; the difference is confined to $Y$ of order $X$ and is of order $\alpha^2$ in the kernel, so it affects the exponent at relative order $\alpha^2$. With $t=\ln X$ and $d\alpha_{\rm eff}/dt=\lambda\,\alpha_{\rm eff}$, $\lambda=N_f\alpha_{\rm eff}/3\pi$, differentiation gives $d\mathcal M/dt=-\kappa(1-\lambda)X^{-1}\int_0^X\mathcal M\,dY$ with $\kappa=3\alpha_{\rm eff}/4\pi$. A local power law yields $s=\kappa(1-\lambda)/(1-s)\approx\kappa(1+\kappa-\lambda)$, and the exponent is $-s/\lambda=-\frac{9}{4N_f}(1+\kappa-\lambda)$. The relative deviation is $5\alpha_{\rm eff}/12\pi$ for $N_f=1$ and $\alpha_{\rm eff}/12\pi$ for $N_f=2$, five times smaller. At $\alpha=0.02$ the printed values give $0.0090/2.25=0.0040$ and $0.0009/1.125=0.0008$, in that ratio. The program does not assert this estimate, and it describes the model, not the next-to-leading logarithms of QED.

## Worked example: the electron

The theory is QED with the electron alone, at one loop, started at $\mu_0=M_e$. The inputs are $1/\alpha=137.035999$ and $M_e=0.51099895$ MeV, and by Remark 3 $\alpha_0=\alpha$. Then $\alpha/\pi=0.0023228$, $\gamma_m(\mu_0)=\tfrac32\times0.0023228=0.0034842$ and $\beta_0\alpha_0=\tfrac23\times0.0023228=0.0015485$. By (12),

$$m(M_e)=0.51099895\times(1-0.0023228)=0.509812\ \text{MeV}=0.997677\ \text{a.u.}$$

The two-loop term of this matching, of relative order $(\alpha/\pi)^2$, is not included, so the last digit is not fixed by the model.

For $\mu=100$ MeV, a round scale just under the muon mass, $L=\ln(100/0.51099895)=5.27656$ and $x=0.0023228\times5.27656=0.012256$. The coupling ratio is $1/(1-0.0015485\times5.27656)=1.008238$, so $1/\alpha(\mu)=137.035999/1.008238=135.9163$. The mass ratio by the three courses is as follows.

- First order: $1-0.0034842\times5.27656=0.981615$.
- Frozen coupling: $e^{-0.0034842\times5.27656}=0.981783$.
- Resummed, equation (5): $1.008238^{-9/4}=0.98171$, printed as $0.981709$.

Adding $\tfrac58\times0.012256^2=0.000094$ to the first-order value gives $0.981709$, so second order and resummation coincide to six digits. Relative to the resummed ratio, first order is low by about $1\times10^{-4}$ and the frozen coupling high by somewhat less. The scale of the omitted next-to-leading logarithms is $[\alpha(\mu)-\alpha_0]/\pi=1.91\times10^{-5}$, times a coefficient not computed here, so four digits are what the model supports:

$$m(100\ \text{MeV})=0.509812\times0.981709\approx0.5005\ \text{MeV}=0.9794\ \text{a.u.}$$

The running lowers the mass by about 1.8 percent relative to $m(M_e)$. A calculation that aims at one part in a thousand needs the first-order logarithm but not the summation. It must also treat the constants of order $\alpha/\pi$ together: in the mass function $\mathcal M(p^2)$ the $-\alpha/\pi$ of (12) and the $+5\alpha/4\pi$ found above for the Feynman gauge leave only $\alpha/4\pi\approx0.0006$, so including one without the other is worse than omitting both. These are parameters of the one-flavour theory; an amplitude at momenta so close to the muon mass also receives muon-loop corrections that this theory omits.

The summation matters when $x$ is of order one. The scale $\mu=10^{100}M_e$ is formal, since no electron-only theory describes nature there, but it shows the behaviour of the formula. Here $L=230.25851$, $x=0.534849$, the coupling ratio is $1/(1-\tfrac23\times0.534849)=1.554161$ and $1/\alpha(\mu)=88.17$, still a weak coupling. The resummed ratio is $1.554161^{-9/4}=0.3708$. First order gives $1-\tfrac32\times0.534849=0.1977$, low by 47 percent of the resummed value, and the frozen coupling gives $0.4483$, high by 21 percent. Second order gives $0.1977+\tfrac58\times0.534849^2=0.3765$, high by only 1.5 percent. This closeness follows from (14): the third coefficient contains the factor $\tfrac94-2=\tfrac14$, and $-\tfrac5{144}x^3=-0.0053$ accounts for most of the remaining gap of $0.0057$. The scale of the next-to-leading logarithms is now $1.29\times10^{-3}$, so three digits are kept: $m=0.509812\times0.370795\approx0.189$ MeV $=0.370$ a.u.

At both scales the program integrates the lowest-order differential equations numerically and asserts agreement with (5); this tests the integration in part (ii), not the coefficients. The combination $m\,\alpha^{9/4}$ comes out as $7.934728\times10^{-6}$ MeV at $\mu_0$ and at both scales. The Landau pole lies at $L=3\pi/2\alpha=645.77$, that is at $\mu=10^{280.45}M_e$, and (5) may be used only while $L$ stays far enough below this value for $\alpha(\mu)/\pi$ to be small against the accuracy sought.

## Calculated quantities

```
xi=0: coeff a 0.0000, b 3.0000, b-a 3.0000, vertex 0.0000
xi=1: coeff a 1.0000, b 4.0000, b-a 3.0000, vertex 1.0000
xi=3: coeff a 3.0000, b 6.0000, b-a 3.0000, vertex 3.0000
coeff Pi 1.3333; Landau-gauge scalar factor 3.0000
d=3.0, p=1.3, m=0.9, e=1: a,b,Pi formula 0.036573 0.177259 0.049641
d=3.0, p=1.3, m=0.9, e=1: a,b,Pi direct  0.036573 0.177259 0.049641
d=2.6, p=1.3, m=0.9, e=1: a,b,Pi formula 0.042431 0.259289 0.058759
d=2.6, p=1.3, m=0.9, e=1: a,b,Pi direct  0.042431 0.259289 0.058759
poles (alpha/4pi eps), Feynman gauge a,b,Pi: 1.00000 4.00000 1.33333
mu/m=1: on-shell b-a 4.00000, Pi(0) 0.00000 (alpha/4pi)
mu/m=7: on-shell b-a 15.67546, Pi(0) 5.18909 (alpha/4pi)
mu=p, p/m=1e+03: finite b-a 4.9999 (alpha/4pi)
mu=p, p/m=1e+05: finite b-a 5.0000 (alpha/4pi)
beta = 2*alpha**2/(3*pi) ; gamma_m = 3*alpha/(2*pi) ; exponent = -9/4
coefficients of (alpha L/pi)^n, n=1..5: [-3/2, 5/8, -5/144, -5/1152, -7/6912]
asymptotic offset of bubble logarithm -1.66667
ladder Nf=0, alpha=0.3: s numeric 0.07768, formula 0.07765
ladder Nf=1: exponent -2.2681 (alpha=0.04), -2.2590 (0.02), -2.2499 (->0)
ladder Nf=2: exponent -1.1268 (alpha=0.04), -1.1259 (0.02), -1.1250 (->0)
1/alpha = 137.035999; M_e = 0.51099895 MeV; alpha/pi = 0.0023228
gamma_m(mu0) = 0.0034842; 2 alpha/(3 pi) = 0.0015485
m(M_e) = 0.509812 MeV = 0.997677 a.u.; m alpha^(9/4) = 7.934728e-06 MeV
mu=100 MeV: L = 5.27656, alpha L/pi = 0.012256
  1/alpha(mu) = 135.9163, alpha(mu)/alpha0 = 1.008238
  m(mu)/m0: resummed 0.981709, ODE 0.981709
  first order 0.981615, second order 0.981709, frozen alpha 0.981783
  m(mu) = 0.500487 MeV = 0.979429 a.u.
  m alpha^(9/4) from ODE = 7.934728e-06 MeV
  scale of next-to-leading logs (alpha(mu)-alpha0)/pi = 1.91e-05
mu=1e100 M_e: L = 230.25851, alpha L/pi = 0.534849
  1/alpha(mu) = 88.1736, alpha(mu)/alpha0 = 1.554161
  m(mu)/m0: resummed 0.370795, ODE 0.370795
  first order 0.197727, second order 0.376516, frozen alpha 0.448309
  m(mu) = 0.189036 MeV = 0.369934 a.u.
  m alpha^(9/4) from ODE = 7.934728e-06 MeV
  scale of next-to-leading logs (alpha(mu)-alpha0)/pi = 1.29e-03
Landau pole: L = 645.77, log10(mu/M_e) = 280.45
```
